# Silicon Core-Level Shifts: Ground-State Electrostatics and Missing Final-State Relaxation

In a Hartree–Fock calculation with a small basis, replacing the four hydrogen atoms of SiH$_4$ by fluorine raises the binding energy of a silicon 2p electron by 7.45 eV (larger bases lower this by 1 to 2 eV). The ground-state orbital energies account for 6.01 eV of this rise. The other 1.44 eV appears in no property of the unionized molecules' potential: it arises because the remaining electrons respond less strongly to a core hole in SiF$_4$ than in SiH$_4$. To separate the two contributions, we need the energy of the molecule before and after ionization.

The calculation is nonrelativistic Hartree–Fock theory with fixed nuclei and a hole localized on one silicon atom. The formulas use Gaussian units, with $e>0$ and atomic charges $q$ measured in units of $e$. Binding energies are positive and refer to an electron removed to rest at infinity. Let $P$ be the one-electron density matrix in spin-orbital space, and let $h$ contain the kinetic energy and the attraction to all nuclei. Apart from the constant nuclear repulsion,
$$
E[P]=\operatorname{Tr}(hP)+\tfrac12\operatorname{Tr}(P\,G[P]),\qquad G[P]=J[P]-K[P].
$$
Here $J$ is the Coulomb repulsion and $K$ the exchange between equal spins. The map $G$ is linear, and $\operatorname{Tr}(A\,G[B])=\operatorname{Tr}(B\,G[A])$, because exchanging the two electrons leaves their interaction unchanged.

Let $p=|c\rangle\langle c|$ describe one occupied core spin orbital. Removing it without changing the others gives
$$
E[P-p]=E[P]-\operatorname{Tr}(hp)-\operatorname{Tr}(p\,G[P])+\tfrac12\operatorname{Tr}(p\,G[p]).
$$
The two cross terms, each with the factor $1/2$, have combined into one. The last term vanishes because the Coulomb and exchange self-interactions of a single spin orbital cancel. The orbital energy is $\epsilon_c=\operatorname{Tr}[p(h+G[P])]$, so
$$
E_{\rm frozen}-E_N=-\epsilon_c .
$$
If the other orbitals now relax to the self-consistent hole state, with energy $E_{\rm relaxed}$, define $R=E_{\rm frozen}-E_{\rm relaxed}$. Then
$$
E_B=E_{\rm relaxed}-E_N=-\epsilon_c-R .
$$
Within Hartree–Fock theory this is an identity. A ground-state model describes the first term and omits the second.

For the silicon 2p level, $\epsilon_c$ will mean the average over the three 2p orbitals. Their initial energies differ by at most 0.11 eV in the molecules considered. The relaxation energy is calculated for a hole along one symmetry axis, so the quoted full shifts combine an averaged orbital energy with an $R$ of one orientation.

Now divide the electrons into the ten inner electrons of silicon atom $A$ and all the rest, which form its environment. Let $\rho_c(\mathbf r)$ be the averaged 2p density, normalized to one electron, and let
$$
u_c(\mathbf r)=e^2\int\frac{\rho_c(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r'
$$
be the repulsion it exerts on another electron. The Fock expectation value separates into
$$
-\epsilon_c=W+X+I,
$$
$$
W=e^2\sum_{B\ne A}Z_B\left\langle\frac1{|\mathbf r-\mathbf R_B|}\right\rangle_c-\int n_{\rm env}(\mathbf r)u_c(\mathbf r)\,d^3r .
$$
Other nuclei bind the core electron and contribute positively to $W$; environment electrons repel it and contribute negatively. The term $X$ is the exchange with the environment. It is positive, since exchange lowers $\epsilon_c$. The term $I$ contains the kinetic energy, the attraction to the atom's own nucleus and the interaction with the inner shells.

The atomic-charge model follows from dividing $n_{\rm env}$ into atomic pieces $n_B$ containing $N_B$ electrons. For silicon, $N_A=4-q_A$; for a ligand, $N_B=Z_B-q_B$. Define
$$
k_A=\frac1{N_A}\int n_A(\mathbf r)u_c(\mathbf r)\,d^3r,
\qquad
V_A=e^2\sum_{B\ne A}\frac{q_B}{R_{AB}} .
$$
The first quantity is the mean repulsion between a core electron and one valence electron assigned to silicon. The second follows from Gauss's law: a spherical atom outside the core acts as a point charge at its centre. Nuclei and electrons together give $Z_B-N_B=q_B$. Collecting the departures from this picture, namely overlap and multipoles, in $M$, we have
$$
W=-k_AN_A+V_A+M .
$$

Let a subscript 0 denote the reference molecule and $\Delta$ the difference from it. Adding and subtracting $k_0N_A$ gives
$$
-k_AN_A+k_0N_0=-k_0(N_A-N_0)-N_A(k_A-k_0)
=k_0\Delta q_A-N_A\Delta k,
$$
because $N_A-N_0=-\Delta q_A$. The complete shift is therefore
$$
\Delta E_B=k_0\Delta q_A+\Delta V_A-N_A\Delta k+\Delta M+\Delta X+\Delta I-\Delta R .
$$
The charge-potential model retains the first two terms. It needs a valence shape that hardly changes, small or cancelling overlap corrections, nearly constant exchange and inner-shell terms, and nearly constant relaxation.

Each retained term has a simple limit. If the valence charge were a spherical shell of radius $b$ outside the core, then $u_c=e^2/b$ and $k=e^2/b$. A less extended valence shell has a larger $k$. The coefficient was tested by removing both 3s electrons from the free ion Si$^{2+}$. The computed shift of the averaged $-\epsilon_c$, without relaxation, is 31.38 eV, against $2k=32.47$ eV, an excess of 3.5% relative to the computed shift. The estimate $2k$ omits the loss of 2p–3s exchange and the readjustment of the inner shells.

For the surrounding potential, a charge of $+0.5e$ was placed 20 Bohr radii from the silicon nucleus of SiH$_4$. The averaged $-\epsilon_c$ rose by 0.6802 eV, and the point-charge formula gives 0.6803 eV. The molecule polarizes, but a uniform field cannot change the average 2p energy to first order in a tetrahedral molecule: no scalar linear in the field vector is compatible with that symmetry.

In a compound the two terms oppose each other. Consider a neutral molecule with silicon at the centre and all ligand charges at distance $b$. Neutrality requires $\sum_{B\ne A}q_B=-q_A$, so
$$
V_A=-\frac{e^2q_A}{b},\qquad
k_Aq_A+V_A=\left(k_A-\frac{e^2}{b}\right)q_A .
$$
Withdrawing an electron from silicon removes repulsion at the core, but placing that electron on a ligand restores much of it. If the electron stayed at the radius set by $k_A$, the effect would vanish. The shift measures how far charge has moved, as well as how much.

The molecular example uses SiH$_4$, four fluorosilanes and Si(OH)$_4$ with tetrahedral directions at silicon. The chosen bond lengths are 1.48 Å for Si–H, 1.58 Å for Si–F, 1.63 Å for Si–O and 0.96 Å for O–H, and the Si–O–H angle is 115°. Silicon has an uncontracted cc-pVDZ basis, which lets its core orbitals contract around a hole; the ligands have the 6-31G basis. The ligand basis has no polarization functions, which limits how well it describes both the bonds and the response of the ligands to a core hole. The numbers are not converged with respect to the basis. With 6-31G** on the ligands the SiF$_4$ shift falls from 7.45 to 6.42 eV, of which 4.94 eV is initial-state and 1.48 eV relaxation. With an uncontracted cc-pVTZ basis and a tight d function on silicon, and cc-pVTZ on the ligands, all without f functions, it is 5.71 eV, made of 4.53 and 1.18 eV; the individual relaxation energies quoted below then rise by 0.1 to 0.4 eV. Sensitivity to the geometry was not examined. The shifts below therefore illustrate the separation into initial and final-state terms within this one model; they are not predictions of measured shifts.

With Mulliken charges, silicon has $q=0.152$ in SiH$_4$ and 1.507 in SiF$_4$, and the reference coefficient is $k_0=13.567$ eV per electron. Thus, with the products evaluated before the charges are rounded,
$$
k_0\Delta q=13.567(1.507-0.152)\ {\rm eV}\approx18.39\ {\rm eV},
$$
$$
\Delta V=(-13.737+1.477)\ {\rm eV}\approx-12.26\ {\rm eV}.
$$
Their sum, 6.13 eV, nearly equals the complete electrostatic shift $\Delta W=6.12$ eV. This agreement does not show that the omitted terms are small. The coefficient $k$ rises to 14.880 eV per electron, so $-N_A\Delta k=-3.27$ eV, while the overlap and multipole remainder is $+3.26$ eV. With this division of the charge among the atoms and in this basis, two errors of more than 3 eV cancel; another division or another basis gives different terms.

In Si(OH)$_4$ they do not. There the retained terms are 13.71 and $-12.92$ eV, and their sum is 0.80 eV. The change in $k$ contributes $-2.80$ eV and the remainder 4.38 eV, which brings the electrostatic shift to 2.37 eV. The constant-$k$ model thus finds about one third of it. Both outcomes belong to this basis, because Mulliken charges depend strongly on it: with 6-31G** on the ligands the retained terms give 8.66 eV against $\Delta W=5.09$ eV for SiF$_4$, and 3.12 against 1.86 eV for Si(OH)$_4$.

Treating $k$ as an adjustable parameter does not remove the difficulty. A straight-line fit of $W-V$ against $q$ for SiH$_4$ and the four fluorosilanes, with a free offset, gives $k=13.50$ eV per electron and a root-mean-square error of 0.33 eV. Applied to Si(OH)$_4$, which was not fitted, it is too low by 1.99 eV. With Löwdin charges the fitted coefficient becomes 22.72 eV per electron, and the error for Si(OH)$_4$ grows to $-3.37$ eV. The molecular densities are the same in both fits; what changed is the rule for assigning charge to atoms. A fitted $k$ belongs to its charge definition and its family of compounds, and need not equal a physical repulsion integral.

The ground-state electrostatic description itself is much better than its reduction to atomic charges. For SiF$_4$ the changes in exchange and inner-shell terms are $-0.04$ and $-0.07$ eV, so
$$
\Delta(-\epsilon_c)=(6.117-0.041-0.071)\ {\rm eV}=6.005\ {\rm eV}.
$$
Electrostatics alone differs from this initial-state shift by 2%. A further simplification shrinks the core orbital to a point, which replaces $u_c$ by $e^2/r$ and the shift by $e\Delta\Phi(\mathbf R_A)$, where $\Phi$ is the potential at the silicon nucleus due to everything except that nucleus. Across the six molecules this potential and $-\epsilon_c$ have a correlation coefficient of 0.9998. For SiF$_4$ the nuclear-potential shift is nevertheless 6.52 eV, 8% above the orbital-energy shift. One contribution of this sign is clear: for a spherical core density $u_c(r)\le e^2/r$, so the point-core formula overcounts valence charge withdrawn from inside the core region. For SiF$_4$ the point core raises the environment term by 0.64 eV. The change in the potential of the inner shells at the nucleus contributes $-0.24$ eV, and the exchange and inner-shell terms left out of $\Delta W$ account for the remaining 0.11 eV of the 0.51 eV excess.

The relaxation energy can also be read as a potential, but one that requires the final state. Let $P'$ describe the passive electrons, meaning all except the selected core electron. With $p$ held fixed,
$$
E[P'+p]=E[P']+\operatorname{Tr}(hp)+v[P'],\qquad
v[P']=\operatorname{Tr}(p\,G[P']).
$$
The quantity $v$ is the repulsion, including exchange, between the core electron and the passive electrons. Describe small rotations of the passive orbitals by a vector $x$, with $x=0$ at the relaxed hole state. That state is stationary, so to leading order
$$
E[P']=E_{\rm relaxed}+\tfrac12x^{T}Ax,\qquad
v=v_{\rm relaxed}+g^{T}x,
$$
where $A$ is the symmetric matrix of second derivatives and $g$ is the gradient of $v$. The passive orbitals of the unionized molecule make the sum of these expressions stationary. This includes rotations towards $c$, since the Fock operator has no matrix element between $c$ and another canonical orbital. Hence
$$
Ax_0+g=0,\qquad x_0=-A^{-1}g .
$$
Inserting this in the energy gives
$$
R=\tfrac12x_0^{T}Ax_0=\tfrac12g^{T}A^{-1}g .
$$
The corresponding change in repulsion is
$$
v_{\rm frozen}-v_{\rm relaxed}=g^{T}x_0=-g^{T}A^{-1}g=-2R,
$$
and therefore
$$
R\simeq\tfrac12\left(v_{\rm relaxed}-v_{\rm frozen}\right).
$$
The factor $1/2$ is that of a linear response: half the gain in interaction energy pays for distorting the passive electrons. Terms of third order in the response are neglected, and the directions involved must not make $A$ singular. The derivation does not require the hole state to be a minimum. It is not one, because an outer electron could fill the hole.

When the core electron leaves, the other electrons move inward. A core electron put back into that relaxed distribution would feel more repulsion, so $v_{\rm relaxed}>v_{\rm frozen}$ and $R>0$. In SiH$_4$ the self-consistent calculation gives $R=8.13$ eV and the half-potential formula 8.17 eV. In SiF$_4$ the values are 6.69 and 6.81 eV, so the formula is high by 2% of $R$. For the difference between the molecules it gives $-1.36$ eV instead of $-1.44$ eV, an error of 6%, because subtraction leaves a smaller quantity.

The free ion Si$^{4+}$, which has no valence electrons, isolates the response of the inner shells: its relaxation energy is 3.12 eV. Subtracting this value leaves about 5.0 eV in SiH$_4$ and 3.6 eV in SiF$_4$. These remainders show the part played by valence and ligand electrons only roughly, because inner and outer electrons also respond to each other, and their separate relaxation energies do not add. A plausible reason for the decrease is that fluorine leaves less mobile charge near silicon and holds its own electrons more tightly. The calculation shows the decrease in the basis used here but does not separate these causes.

Since $R$ enters with a minus sign, weaker relaxation raises the binding energy:
$$
\Delta E_B({\rm SiF}_4)=6.005-(-1.445)\ {\rm eV}\approx7.45\ {\rm eV}.
$$
For Si(OH)$_4$ the same sum is $2.344+0.750\approx3.09$ eV. Over the five substituted molecules, the omitted relaxation is between 19% and 24% of the full shift. It is also hard to recognize from a correlation plot. The ratio of full to initial-state shift lies between 1.24 and 1.28 for all four fluorosilanes, so a line with an adjustable slope would absorb most of the final-state effect. A good linear fit is therefore no evidence that relaxation is constant. For Si(OH)$_4$ the ratio is 1.32, and a slope taken from the fluorine series would not transfer unchanged. These percentages and ratios depend on the basis: with 6-31G** on the ligands, relaxation is 23% of the shift for SiF$_4$ and 29% for Si(OH)$_4$, and the ratios are 1.30 and 1.42.

In a solid, more distant electrons also polarize. A simple estimate places the hole, of charge $e$, at the centre of a cavity of radius $a$ in a medium of electronic dielectric constant $\varepsilon$. Outside the cavity $D=e/r^2$ and $E=D/\varepsilon$, so the field energy there is
$$
U(\varepsilon)=\int_a^\infty\frac{ED}{8\pi}\,4\pi r^2dr
=\frac{e^2}{2\varepsilon}\int_a^\infty\frac{dr}{r^2}
=\frac{e^2}{2\varepsilon a}.
$$
The energy gained relative to vacuum is
$$
R_{\rm ext}=U(1)-U(\varepsilon)=\frac{e^2}{2a}\left(1-\frac1\varepsilon\right).
$$
It vanishes for $\varepsilon=1$ and approaches $e^2/2a$ for a perfect screener. With rough values $\varepsilon=12$ for silicon and 2.1 for its oxide, and the same chosen radius of 0.20 nm in both, the gains are 3.30 and 1.89 eV. Weaker screening in the oxide thus adds 1.41 eV to the oxide-minus-silicon shift. At $a=0.25$ nm the addition is 1.13 eV. This sensitivity marks the limit of a continuum model at atomic distances. Nor should $R_{\rm ext}$ simply be added to a molecular $R$, which already contains the polarization of the nearest ligands.

A thin oxide has a further, position-dependent term. Let the hole lie in medium 1 at distance $d$ from a flat boundary with medium 2. At a boundary point a distance $s$ from the hole, the normal source field is $E_0=ed/(\varepsilon_1s^3)$. A surface charge density $\sigma$ changes the normal fields to $E_1=E_0-2\pi\sigma$ and $E_2=E_0+2\pi\sigma$. Continuity, $\varepsilon_1E_1=\varepsilon_2E_2$, then gives
$$
\sigma=\frac{E_0}{2\pi}\,\frac{\varepsilon_1-\varepsilon_2}{\varepsilon_1+\varepsilon_2}.
$$
With $\varrho$ the distance along the boundary and $s^2=\varrho^2+d^2$, the potential of this charge at the hole is
$$
\phi=\int_0^\infty\frac{\sigma}{s}\,2\pi\varrho\,d\varrho
=\frac{ed}{\varepsilon_1}\frac{\varepsilon_1-\varepsilon_2}{\varepsilon_1+\varepsilon_2}
\int_0^\infty\frac{\varrho\,d\varrho}{(\varrho^2+d^2)^2}.
$$
The last integral is $1/(2d^2)$. The induced energy is $e\phi/2$, so the relaxation gain is
$$
R_{\rm int}=-\frac{e\phi}{2}
=\frac{e^2}{4\varepsilon_1d}\,\frac{\varepsilon_2-\varepsilon_1}{\varepsilon_2+\varepsilon_1}.
$$
It is positive towards silicon and negative towards vacuum. In a 2 nm oxide, a hole 0.5 nm from silicon gains 0.24 eV from the silicon side and loses 0.04 eV at the vacuum side. At 1.5 nm from silicon the gain is 0.08 eV and the loss 0.12 eV. In this estimate, which ignores repeated images, the binding energy rises by about 0.24 eV between the two positions with no change in initial-state bonding.

These sizes matter for silicon after wet processing. Treatment in hydrofluoric acid leaves a largely hydrogen-terminated surface, while wet oxidation forms Si–O bonds. The measured 2p shift between oxide and elemental silicon is roughly 4 eV. The 3.09 eV found for Si(OH)$_4$ relative to SiH$_4$ is not a prediction of that number: elemental silicon has silicon neighbours, and solids are referred to a Fermi level instead of vacuum. The molecular calculation also omits screening by the surrounding solid. For the chosen radii, the cavity estimate of the difference in screening between silicon and its oxide is 1.1 to 1.4 eV; this indicates the size of the effect and is not a correction to be added to 3.09 eV. A field of 1 MV/cm adds an initial-state variation of 0.20 eV across the whole 2 nm film, or 0.10 eV between the two positions 1 nm apart for which the interface term gave 0.24 eV. Assigning such a difference to bond charge alone therefore requires the field, the depth and the relaxation to be the same in the two environments, or to be corrected for. The numerical output below gives the separate contributions for each molecule.

## Table of computed values

```
Geometry: Si-H, Si-F, Si-O, O-H (angstrom); SiOH angle (deg)
  1.48 1.58 1.63 0.96; 115
SiH4 initial-state 2p binding: 115.306 eV
Initial shifts from SiH4 (eV): total, electrostatic, exchange, inner
  SiH3F       1.399    1.425   -0.012   -0.015
  SiH2F2      2.831    2.883   -0.022   -0.030
  SiHF3       4.337    4.416   -0.031   -0.048
  SiF4        6.005    6.117   -0.041   -0.071
  Si(OH)4     2.344    2.373   -0.010   -0.018
Mulliken q (e), V (eV), k (eV/e), Lowdin q (e)
  SiH4       0.152   -1.477   13.567   0.063
  SiH3F      0.621   -5.758   13.967   0.250
  SiH2F2     0.972   -8.922   14.301   0.361
  SiHF3      1.250  -11.412   14.583   0.430
  SiF4       1.507  -13.737   14.880   0.493
  Si(OH)4    1.163  -14.393   14.554   0.252
Mulliken shifts (eV): k0*dq, dV, their sum, -N*dk, other remainder
  SiH3F      6.363   -4.281   2.081  -1.352   0.696
  SiH2F2    11.122   -7.445   3.677  -2.223   1.430
  SiHF3     14.897   -9.935   4.962  -2.794   2.248
  SiF4      18.391  -12.261   6.130  -3.272   3.258
  Si(OH)4   13.713  -12.916   0.797  -2.801   4.377
Mulliken fit: k 13.503 eV/e, rms 0.330 eV, Si(OH)4 error -1.994 eV
Lowdin fit: k 22.722 eV/e, rms 0.568 eV, Si(OH)4 error -3.366 eV
R, half-law R, change of R, full shift from SiH4 (eV)
  SiH4        8.131    8.168    0.000    0.000
  SiH3F       7.740    7.788   -0.391    1.789
  SiH2F2      7.388    7.444   -0.742    3.574
  SiHF3       7.050    7.124   -1.081    5.418
  SiF4        6.686    6.805   -1.445    7.449
  Si(OH)4     7.380    7.480   -0.750    3.094
Si4+ inner-shell relaxation: 3.124 eV
Nuclear-potential correlation: 0.99975 (no unit)
SiF4 nuclear-potential shift: 6.515 eV
Largest splitting of initial 2p levels: 0.107 eV
Point-charge shift, computed/formula: 0.6802 / 0.6803 eV
Si2+ to Si4+ shift, computed/2k: 31.382 / 32.466 eV
Dielectric constants Si, oxide: 12.0, 2.1 (no unit)
Cavity 0.20 nm: R_Si 3.300, R_ox 1.886, difference 1.414 eV
Cavity 0.25 nm: R_Si 2.640, R_ox 1.509, difference 1.131 eV
Oxide thickness: 2.0 nm
Hole 0.5 nm from Si: Si-side gain 0.241, vacuum-side gain -0.041 eV
Hole 1.0 nm from Si: Si-side gain 0.120, vacuum-side gain -0.061 eV
Hole 1.5 nm from Si: Si-side gain 0.080, vacuum-side gain -0.122 eV
Potential-energy drop at 1.0 MV/cm: 0.200 eV
```
